# Transmission eigenchannels in a nonorthogonal basis: algorithm and error analysis: test program

```python
"""Transmission eigenchannels in a nonorthogonal basis.

Result under test: with A_L = G Gamma_L G^+ and any R obeying R^+ R = S, write
R A_L R^+ = sum lam u u^+, W = R^-1 [sqrt(lam) u], and diagonalize
W^+ Gamma_R W = c T c^+.  The columns of W c are the transmission eigenchannels
for unit incoming flux, and sum(T) = Tr[Gamma_L G^+ Gamma_R G].

Symbols: H, S Hamiltonian and overlap; G retarded Green function; Gamma_L,
Gamma_R broadenings of the left and right lead; K = H - E S.
Independent road: Bloch modes of the lead matched to the device by linear
equations, with no Green function and no self-energy.
Model: p_z electrons of an armchair graphene ribbon, energies in eV, lengths in nm.
"""
import numpy as np
import scipy.linalg as sl
import scipy.constants as const

BOND = 0.142          # carbon-carbon distance, nm
ROWS = 25             # dimer rows across the ribbon
ENERGY = 1.2          # eV, measured from the p_z level
ETA = 1e-7            # eV, broadening used in the lead surface Green function
BUMP, BUMP_WIDTH = 0.6, 0.4      # eV and nm, Gaussian electrostatic bump
CUT = 1e-5            # relative cut on eigenvalues of the spectral matrix
MODEL = dict(hop=-3.0, overlap=0.1, edge=0.0, hop2=0.0)
ROW_STEP = BOND * np.sqrt(3) / 2
TOP = (ROWS - 1) * ROW_STEP
PERIOD = 3 * BOND
CELL = np.array([((x + 1.5 * (j % 2)) * BOND, j * ROW_STEP)
                 for j in range(ROWS) for x in (0.0, 1.0)])
NCELL = len(CELL)


def blocks(pa, pb, hop, overlap, edge, hop2):
    """Hamiltonian and overlap between two sets of atoms."""
    d = np.linalg.norm(pa[:, None] - pb[None], axis=2) / BOND
    near = np.abs(d - 1) < 0.01
    on_edge = (np.abs(pa[:, 1]) < 1e-6) | (np.abs(pa[:, 1] - TOP) < 1e-6)
    same_row = np.abs(pa[:, None, 1] - pb[None, :, 1]) < 1e-6
    h = hop * near * (1 + edge * (same_row & on_edge[:, None]))
    h = h + hop2 * (np.abs(d - np.sqrt(3)) < 0.01)
    return h, (d < 0.01) + overlap * near


def lead_blocks(model):
    h00, s00 = blocks(CELL, CELL, **model)
    h01, s01 = blocks(CELL, CELL + [PERIOD, 0], **model)
    return h00, s00, h01, s01


def device(model, pad):
    """pad clean cells, four cells with the scatterers, pad clean cells."""
    total = 2 * pad + 4
    pos = np.vstack([CELL + [m * PERIOD, 0] for m in range(total)])
    cell = np.repeat(np.arange(total), NCELL)
    h, s = blocks(pos, pos, **model)
    centre = np.array([(pad + 2) * PERIOD, 0.4 * TOP])
    r2 = np.sum((pos - centre) ** 2, axis=1)
    u = BUMP * np.exp(-r2 / (2 * BUMP_WIDTH ** 2))
    u = u * ((cell >= pad) & (cell < pad + 4))
    h = h + 0.5 * (u[:, None] + u[None]) * s
    removed = [(pad + 1) * NCELL + 2 * 9, (pad + 2) * NCELL + 2 * 15 + 1]
    keep = np.setdiff1d(np.arange(len(pos)), removed)
    return h[np.ix_(keep, keep)], s[np.ix_(keep, keep)], cell[keep]


def self_energy(z, lead, left, drop_overlap=False):
    """Decimation; drop_overlap leaves z*S out of the lead-device coupling."""
    h00, s00, h01, s01 = lead
    bulk = z * s00 - h00
    out, back = z * s01 - h01, z * s01.T - h01.T
    link_out, link_back = (-h01, -h01.T) if drop_overlap else (out, back)
    if left:
        out, back, link_out, link_back = back, out, link_back, link_out
    surface = bulk.copy()
    for _ in range(80):
        g = np.linalg.inv(bulk)
        ogb, bgo = out @ g @ back, back @ g @ out
        surface = surface - ogb
        bulk = bulk - ogb - bgo
        out, back = -out @ g @ out, -back @ g @ back
        if max(np.abs(out).max(), np.abs(back).max()) < 1e-13:
            break
    else:
        raise RuntimeError("decimation did not converge")
    return link_out @ np.linalg.inv(surface) @ link_back


def negf(energy, model=MODEL, pad=3, eta=ETA, drop_overlap=False):
    h, s, _ = device(model, pad)
    lead = lead_blocks(model)
    sig_l = self_energy(energy + 1j * eta, lead, True, drop_overlap)
    sig_r = self_energy(energy + 1j * eta, lead, False, drop_overlap)
    inv_g = (energy * s - h).astype(complex)
    inv_g[:NCELL, :NCELL] -= sig_l
    inv_g[-NCELL:, -NCELL:] -= sig_r
    gam_l, gam_r = np.zeros_like(inv_g), np.zeros_like(inv_g)
    gam_l[:NCELL, :NCELL] = 1j * (sig_l - sig_l.conj().T)
    gam_r[-NCELL:, -NCELL:] = 1j * (sig_r - sig_r.conj().T)
    return np.linalg.inv(inv_g), gam_l, gam_r


def trace_transmission(g, gam_l, gam_r):
    """Tr[Gamma_L G^+ Gamma_R G] from the corner block of G."""
    corner = g[-NCELL:, :NCELL]
    return np.trace(gam_l[:NCELL, :NCELL] @ corner.conj().T
                    @ gam_r[-NCELL:, -NCELL:] @ corner).real


def eigenchannels(g, gam_l, gam_r, root):
    """root is R with R^+ R = S (or any invertible matrix)."""
    spectral = g @ gam_l @ g.conj().T
    bar = root @ spectral @ root.conj().T
    lam, u = np.linalg.eigh((bar + bar.conj().T) / 2)
    keep = lam > CUT * lam[-1]
    w_bar = u[:, keep] * np.sqrt(lam[keep])
    w = np.linalg.solve(root, w_bar)
    t, c = np.linalg.eigh(w.conj().T @ gam_r @ w)
    return t[::-1], (w @ c)[:, ::-1], lam, keep, w_bar


def mismatch(p, q, s):
    """Largest relative distance between columns after removing phases."""
    o = np.einsum('in,ij,jn->n', q.conj(), s, p, optimize=True)
    d = p - q * (o / np.abs(o))
    num = np.einsum('in,ij,jn->n', d.conj(), s, d, optimize=True).real
    den = np.einsum('in,ij,jn->n', p.conj(), s, p, optimize=True).real
    return np.sqrt(np.max(np.abs(num) / den))


def bloch_modes(energy, lead):
    """Right-going and left-going lead modes; propagating ones come first."""
    h00, s00, h01, s01 = lead
    k00, k01 = h00 - energy * s00, h01 - energy * s01
    one, zero = np.eye(NCELL), np.zeros((NCELL, NCELL))
    lam, vec = sl.eig(np.block([[zero, one], [-k01.T, -k00]]),
                      np.block([[one, zero], [zero, k01]]))
    sets = {'right': ([], []), 'left': ([], [])}
    velocity_error = 0.0
    for x, v in zip(lam, vec[:NCELL].T):
        if not np.isfinite(x) or not 1e-3 < abs(x) < 1e3:
            continue
        v = v / np.linalg.norm(v)
        if abs(abs(x) - 1) < 1e-6:
            flux = 2 * (1j * x * (v.conj() @ k01 @ v)).real
            # band slope by finite differences of the Bloch eigenproblem
            k, step, band = np.angle(x), 1e-4, []
            for q in (k - step, k + step):
                ph = np.exp(1j * q)
                e = sl.eigh(h00 + ph * h01 + np.conj(ph) * h01.T,
                            s00 + ph * s01 + np.conj(ph) * s01.T,
                            eigvals_only=True)
                band.append(e[np.argmin(np.abs(e - energy))])
            slope = (band[1] - band[0]) / (2 * step)
            norm = (v.conj() @ (s00 + x * s01 + np.conj(x) * s01.T) @ v).real
            velocity_error = max(velocity_error, abs(flux - slope * norm))
            side = 'right' if flux > 0 else 'left'
            sets[side][0].append((x, v / np.sqrt(abs(flux))))
        else:
            sets['right' if abs(x) < 1 else 'left'][1].append((x, v))
    n_open = len(sets['right'][0])
    pack = {}
    for side, (prop, evan) in sets.items():
        xs = np.array([m[0] for m in prop + evan])
        vs = np.array([m[1] for m in prop + evan]).T
        pack[side] = np.vstack([vs, vs * xs])      # two neighbouring cells
    return pack['right'], pack['left'], n_open, velocity_error


def scattering_states(energy, h, s, cell, right, left, n_open):
    """Solve K psi = 0 inside, with Bloch modes imposed in the end cells."""
    n, nl, nr, two = len(h), left.shape[1], right.shape[1], 2 * NCELL
    inner = (cell > 0) & (cell < cell[-1])
    k = (h - energy * s)[inner]
    mat = np.zeros((len(k) + 2 * two, n + nl + nr), complex)
    rhs = np.zeros((len(mat), n_open), complex)
    mat[:len(k), :n] = k
    a, b = len(k), len(k) + two
    mat[a:b, :two] = np.eye(two)
    mat[a:b, n:n + nl] = -left
    rhs[a:b] = right[:, :n_open]
    mat[b:, n - two:n] = np.eye(two)
    mat[b:, n + nl:] = -right
    sol = np.linalg.lstsq(mat, rhs, rcond=None)[0]
    residual = np.abs(mat @ sol - rhs).max()
    return sol[:n], sol[n:n + n_open], sol[n + nl:n + nl + n_open], residual


# ---------- Green-function road ----------
H, S, cell = device(MODEL, 3)
G, GL, GR = negf(ENERGY)
s_val, s_vec = np.linalg.eigh(S)
lowdin = (s_vec * np.sqrt(s_val)) @ s_vec.T
T, psi, lam, keep, w_bar = eigenchannels(G, GL, GR, lowdin)
trace = trace_transmission(G, GL, GR)
assert abs(T.sum() - trace) < 1e-5
assert T.min() > -1e-9 and T.max() < 1 + 1e-5

# the channels do not depend on the orthogonalizing factor
gap = np.min(-np.diff(T))
factor_change = 0.0
for root in (np.linalg.cholesky(S).T, np.eye(len(S))):
    T2, psi2 = eigenchannels(G, GL, GR, root)[:2]
    assert len(T2) == len(T) and np.abs(T2 - T).max() < 1e-5
    factor_change = max(factor_change, mismatch(psi, psi2, S))
assert factor_change < 1e-2      # rotation is (broadening error)/(gap in T)

# ---------- wave-matching road ----------
right, left, n_open, velocity_error = bloch_modes(ENERGY, lead_blocks(MODEL))
assert velocity_error < 1e-5     # finite-difference error of the band slope
assert keep.sum() == n_open
Psi, r, t, residual = scattering_states(ENERGY, H, S, cell, right, left, n_open)
assert residual < 1e-8
unitarity = np.abs(r.conj().T @ r + t.conj().T @ t - np.eye(n_open)).max()
assert unitarity < 1e-7
_, sing, vh = np.linalg.svd(t)
assert np.abs(sing ** 2 - T).max() < 1e-5
A = G @ GL @ G.conj().T
spectral_error = np.abs(A - Psi @ Psi.conj().T).max() / np.abs(A).max()
assert spectral_error < 1e-4     # set by the finite broadening
channel_error = mismatch(psi, Psi @ vh.conj().T, S)
assert channel_error < 1e-2      # rotation is (broadening error)/(gap in T)
mode_T = np.sort(np.sum(np.abs(t) ** 2, axis=0))[::-1]
assert mode_T.max() < T.max() + 1e-5 and mode_T.min() > T.min() - 1e-5

# ---------- flux through every internal cut ----------
def cut_flux(operator, m):
    a, b = cell <= m, cell > m
    f = 1j * psi[a].conj().T @ operator[np.ix_(a, b)] @ psi[b]
    return f + f.conj().T

K = H - ENERGY * S
flux_error = max(np.abs(cut_flux(K, m) - np.diag(T)).max()
                 for m in range(cell[-1]))
assert flux_error < 1e-5
flux_h_only = np.trace(cut_flux(H, 1)).real
assert abs(flux_h_only - trace) > 1e-2

# ---------- typical errors ----------
no_back = np.trace(w_bar.conj().T @ GR @ w_bar).real
assert abs(no_back - trace) > 1e-2
bad = negf(ENERGY, drop_overlap=True)
bad_sum = eigenchannels(*bad, lowdin)[0].sum()
bad_trace = trace_transmission(*bad)
assert abs(bad_sum - bad_trace) < 1e-5       # the sum rule is blind to this
assert abs(bad_trace - np.sum(sing ** 2)) > 1e-4   # wave matching is not

# ---------- numerical convergence and neglected effects ----------
def total(energy=ENERGY, **kw):
    return trace_transmission(*negf(energy, **kw))

eta_shift = total(eta=10 * ETA) - trace
pad_shift = total(pad=4) - trace
assert abs(eta_shift) < 1e-4 and abs(pad_shift) < 1e-5
edge_shift = total(model=dict(MODEL, edge=0.1)) - trace
HOP2 = 0.1
hop2_shift = total(ENERGY - 3 * HOP2, model=dict(MODEL, hop2=HOP2)) - trace
hop_shift = total(model=dict(MODEL, hop=-2.7)) - trace
overlap_shift = total(model=dict(MODEL, overlap=0.0)) - trace
TEMP = 300.0
kT = const.k * TEMP / const.e
grid = np.linspace(-8, 8, 21)
weight = 1 / np.cosh(grid / 2) ** 2
thermal = np.sum(weight * [total(ENERGY + x * kT) for x in grid]) / weight.sum()

# ---------- report ----------
g0 = const.value('conductance quantum') * 1e6
mull = (psi.conj() * (S @ psi)).real
share = mull / mull.sum(axis=0)
print(f"ribbon width: {TOP:.3f} nm, period {PERIOD:.3f} nm")
print(f"device: {cell[-1] + 1} cells, {(cell[-1] + 1) * PERIOD:.2f} nm, {len(H)} orbitals")
print(f"hopping {MODEL['hop']:.1f} eV, overlap {MODEL['overlap']:.1f}")
print(f"bump {BUMP:.1f} eV, Gaussian width {BUMP_WIDTH:.1f} nm")
print(f"energy {ENERGY:.1f} eV, broadening {ETA:.0e} eV")
print(f"overlap matrix eigenvalues: {s_val[0]:.3f} to {s_val[-1]:.3f}")
print(f"open lead channels (Bloch modes): {n_open}")
print("kept eigenvalues of orthogonalized A_L (1/eV):",
      " ".join(f"{x:.3f}" for x in lam[keep][::-1]))
print(f"largest dropped eigenvalue: {lam[~keep].max():.1e} 1/eV")
for i in range(len(T)):
    front = share[cell < 3, i].sum()
    mid = share[(cell >= 3) & (cell < 7), i].sum()
    behind = share[cell >= 7, i].sum()
    print(f"channel {i + 1}: T = {T[i]:.5f}, wave matching {sing[i] ** 2:.5f}")
    print(f"  weight before/in/behind scatterers: "
          f"{100 * front:.1f} / {100 * mid:.1f} / {100 * behind:.1f} %")
print("transmission of single lead modes:", " ".join(f"{x:.5f}" for x in mode_T))
print(f"sum of channel transmissions: {T.sum():.6f}")
print(f"trace formula: {trace:.6f}")
print(f"sum minus trace: {T.sum() - trace:.1e}")
print(f"wave-matching total: {np.sum(sing ** 2):.6f}")
print(f"conductance: {g0 * trace:.2f} microsiemens")
print(f"Fano factor: {np.sum(T * (1 - T)) / T.sum():.4f}")
print(f"smallest gap between channel T: {gap:.1e}")
print(f"eigenchannel mismatch, two roads: {channel_error:.1e}")
print(f"eigenchannel change with factor R: {factor_change:.1e}")
print(f"spectral matrix mismatch (relative): {spectral_error:.1e}")
print(f"unitarity error of wave matching: {unitarity:.1e}")
print(f"flux error over all internal cuts: {flux_error:.1e}")
print(f"total flux if H replaces H - E S: {flux_h_only:.4f}")
print(f"sum without back-transformation: {no_back:.4f}")
print(f"overlap dropped in lead coupling: sum {bad_sum:.6f}, trace {bad_trace:.6f}")
print(f"shift of total T, broadening x 10: {eta_shift:.1e}")
print(f"shift of total T, two more clean cells: {pad_shift:.1e}")
print(f"shift, edge bonds 10% stronger: {edge_shift:+.4f}")
print(f"shift, second-neighbour hopping {HOP2:.1f} eV: {hop2_shift:+.4f}")
print(f"shift, hopping -2.7 eV: {hop_shift:+.4f}")
print(f"shift, overlap set to zero: {overlap_shift:+.4f}")
print(f"shift, thermal average at {TEMP:.0f} K: {thermal - trace:+.4f}")
print("done: every assertion held")
```

Printed output:

```
ribbon width: 2.951 nm, period 0.426 nm
device: 10 cells, 4.26 nm, 498 orbitals
hopping -3.0 eV, overlap 0.1
bump 0.6 eV, Gaussian width 0.4 nm
energy 1.2 eV, broadening 1e-07 eV
overlap matrix eigenvalues: 0.704 to 1.296
open lead channels (Bloch modes): 4
kept eigenvalues of orthogonalized A_L (1/eV): 12.673 10.760 7.347 6.430
largest dropped eigenvalue: 1.4e-07 1/eV
channel 1: T = 0.99792, wave matching 0.99792
  weight before/in/behind scatterers: 29.8 / 40.5 / 29.7 %
channel 2: T = 0.94391, wave matching 0.94391
  weight before/in/behind scatterers: 28.5 / 43.8 / 27.6 %
channel 3: T = 0.88671, wave matching 0.88671
  weight before/in/behind scatterers: 33.0 / 43.1 / 23.9 %
channel 4: T = 0.06154, wave matching 0.06154
  weight before/in/behind scatterers: 67.5 / 30.9 / 1.7 %
transmission of single lead modes: 0.97784 0.80259 0.69896 0.41069
sum of channel transmissions: 2.890077
trace formula: 2.890077
sum minus trace: -8.2e-11
wave-matching total: 2.890077
conductance: 223.93 microsiemens
Fano factor: 0.0738
smallest gap between channel T: 5.4e-02
eigenchannel mismatch, two roads: 1.3e-07
eigenchannel change with factor R: 9.6e-12
spectral matrix mismatch (relative): 7.2e-08
unitarity error of wave matching: 1.6e-14
flux error over all internal cuts: 2.9e-15
total flux if H replaces H - E S: 2.7789
sum without back-transformation: 2.8430
overlap dropped in lead coupling: sum 2.812039, trace 2.812039
shift of total T, broadening x 10: -5.9e-08
shift of total T, two more clean cells: 1.1e-08
shift, edge bonds 10% stronger: -0.0266
shift, second-neighbour hopping 0.1 eV: -0.0784
shift, hopping -2.7 eV: +0.1633
shift, overlap set to zero: +0.0503
shift, thermal average at 300 K: -0.0018
done: every assertion held
```
